# Eucken's thermal conductivity of a polyatomic gas: where its factors come from: verification in Python

```python
"""Eucken's conductivity of a dilute polyatomic gas:
    lambda = (9*gamma - 5)/4 * eta * c_v
i.e. lambda = eta*(f_tr*c_tr + f_int*c_int) with f_tr = 5/2, f_int = 1.
lambda: thermal conductivity, eta: viscosity, c_v: heat capacity per mass,
gamma: heat capacity ratio, zeta: internal quadratic degrees of freedom.
Kinetic part: velocity in sqrt(kT/m), energy in kT, collision rate nu = 1.
A pair is v1,v2 = (U +- w)/sqrt(2); an elastic collision only turns w.
In a fraction p of collisions the relative and internal energies of the
pair are redistributed at random over all states of the same total energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import roots_genlaguerre, roots_jacobi

rng = np.random.default_rng(7)

# ---------- quadrature rules for thermal averages ----------
herm, herm_w = np.polynomial.hermite_e.hermegauss(6)
herm_w = herm_w / herm_w.sum()
U_nodes = np.array(np.meshgrid(herm, herm, herm, indexing="ij")).reshape(3, -1)
U_weights = np.einsum("i,j,k->ijk", herm_w, herm_w, herm_w).ravel()
mu, mu_w = np.polynomial.legendre.leggauss(6)
phi = 2*np.pi*(np.arange(11) + 0.3)/11
sin_mu = np.sqrt(1 - mu**2)
directions = np.array([np.outer(sin_mu, np.cos(phi)).ravel(),
                       np.outer(sin_mu, np.sin(phi)).ravel(),
                       np.outer(mu, np.ones(11)).ravel()])
dir_weights = np.outer(mu_w/2, np.ones(11)/11).ravel()


def gamma_rule(shape, n):
    x, w = roots_genlaguerre(n, shape - 1)
    return x, w/w.sum()


def beta_rule(a, b, n):
    x, w = roots_jacobi(n, b - 1, a - 1)
    return (1 + x)/2, w/w.sum()


# ---------- flux functions are eigenfunctions (isotropic, constant rate) ----
def heat_function(v):
    return v[0]*((v**2).sum(axis=0) - 5)/2


def stress_function(v):
    return v[0]*v[1]


def collision_action(function, v, tagged):
    """Mean change per collision of a molecule that has velocity v."""
    v1 = v[:, None, None]
    v2 = U_nodes[:, :, None]
    center = (v1 + v2)/2
    half = np.sqrt(((v1 - v2)**2).sum(axis=0))/2
    turn = half*directions[:, None, :]
    change = function(center + turn) - function(v1)
    if not tagged:
        change = change + function(center - turn) - function(v2)
    return U_weights @ change @ dir_weights


for v in rng.normal(size=(6, 3)):
    assert abs(collision_action(heat_function, v, False)
               + heat_function(v)/3) < 1e-10
    assert abs(collision_action(stress_function, v, False)
               + stress_function(v)/2) < 1e-10
    assert abs(collision_action(lambda u: u[0], v, True) + v[0]/2) < 1e-10
heat_square = U_weights @ heat_function(U_nodes)**2
assert abs(heat_square - 5/2) < 1e-10
correlation_factor = heat_square/1.5

# rates read off at one velocity, for printing
probe = np.array([0.7, -1.1, 0.4])
rate_heat = -collision_action(heat_function, probe, False)/heat_function(probe)
rate_stress = (-collision_action(stress_function, probe, False)
               / stress_function(probe))
rate_tagged = -collision_action(lambda u: u[0], probe, True)/probe[0]


# ---------- kinetic equation in a polynomial basis ----------
def basis(v, e):
    x, y, z = v
    s = x*x + y*y + z*z
    return [1 + 0*x, x, x*x, s, e, x*s, x*e, x**3, x*s*s, x*s*e, x*e*e,
            y, x*y]


LONGITUDINAL = np.arange(11)
TRANSVERSE = np.array([11, 12])
INTERNAL = 4


def kinetic_matrices(zeta):
    """Overlap, streaming, and before / elastic / inelastic pair averages."""
    E, wE = gamma_rule(1.5 + zeta, 4)         # relative + internal energy
    x, wx = beta_rule(1.5, zeta, 4)           # relative kinetic share
    y, wy = beta_rule(zeta/2, zeta/2, 3)      # split of internal energy
    E5 = E[None, :, None, None, None]
    x5 = x[None, None, :, None, None]
    y5 = y[None, None, None, :, None]
    w = np.sqrt(2*E5*x5)*directions[:, None, None, None, None, :]
    U = U_nodes[:, :, None, None, None, None]
    v1, v2 = (U + w)/np.sqrt(2), (U - w)/np.sqrt(2)
    e1, e2 = E5*(1 - x5)*y5, E5*(1 - x5)*(1 - y5)
    shape = (U_nodes.shape[1], len(E), len(x), len(y), len(dir_weights))
    F = np.stack([np.broadcast_to(f, shape) for f in basis(v1, e1)])
    S = np.stack([np.broadcast_to(f, shape) for f in basis(v2, e2)])
    S += F
    n = len(F)
    F_turn, S_turn = F @ dir_weights, S @ dir_weights
    F_all = np.einsum("aqexy,x,y->aqe", F_turn, wx, wy)
    S_all = np.einsum("aqexy,x,y->aqe", S_turn, wx, wy)
    w_all = np.einsum("q,e->qe", U_weights, wE)
    w_turn = np.einsum("qe,x,y->qexy", w_all, wx, wy)
    weighted = F*(w_turn[..., None]*dir_weights)
    weighted = weighted.reshape(n, -1)
    before = weighted @ S.reshape(n, -1).T
    elastic = (F_turn*w_turn).reshape(n, -1) @ S_turn.reshape(n, -1).T
    inelastic = (F_all*w_all).reshape(n, -1) @ S_all.reshape(n, -1).T
    overlap = weighted @ F.reshape(n, -1).T
    F *= v1[0]
    streaming = weighted @ F.reshape(n, -1).T
    return overlap, streaming, before, elastic, inelastic


def collision_matrix(matrices, p):
    return (1 - p)*matrices[3] + p*matrices[4] - matrices[2]


def slowest_decay(matrices, index, p, k):
    block = np.ix_(index, index)
    root_inv = np.linalg.inv(np.linalg.cholesky(matrices[0][block]))
    generator = (collision_matrix(matrices, p)[block]
                 - 1j*k*matrices[1][block])
    values = np.linalg.eigvals(root_inv @ generator @ root_inv.T)
    return -values[np.argmin(abs(values))].real


def ratio_from_modes(matrices, zeta, p, k=3e-4):
    """lambda/(eta c_v) = gamma * (heat mode decay)/(shear mode decay)."""
    gamma = 1 + 2/(3 + zeta)
    return gamma*(slowest_decay(matrices, LONGITUDINAL, p, k)
                  / slowest_decay(matrices, TRANSVERSE, p, k))


def eucken(gamma):
    return (9*gamma - 5)/4


def exchange_loss(zeta, p):
    """Lowering of lambda*m/(k*eta) by inelastic collisions."""
    c = 3*p*zeta/(4*(3 + 2*zeta))
    return 4.5*c/(1 + c*(10/3 + 4/zeta))


Z_rot = 5.0                       # rough rotational collision number
zeta_gas = 2


def inelastic_fraction(zeta, Z):
    """p for which internal energy relaxes in Z times pi*eta/(4P)
    while the translational temperature is held fixed."""
    return (3 + 2*zeta)/3*2/(np.pi*Z)


p_gas = inelastic_fraction(zeta_gas, Z_rot)
mode_rows = []
for zeta in (2, 3, 5):
    mats = kinetic_matrices(zeta)
    gamma = 1 + 2/(3 + zeta)
    rare = ratio_from_modes(mats, zeta, 1e-3)
    assert abs(rare/eucken(gamma) - 1) < 2e-3   # p = 0.001 is not zero
    for p in (1e-3, p_gas):
        predicted = eucken(gamma) - exchange_loss(zeta, p)/((3 + zeta)/2)
        assert abs(ratio_from_modes(mats, zeta, p)/predicted - 1) < 1e-3
    relaxation = -collision_matrix(mats, p_gas)[INTERNAL, INTERNAL]/(zeta/2)
    assert abs(relaxation/(3*p_gas/(3 + 2*zeta)) - 1) < 1e-8
    if zeta == zeta_gas:
        # nu = 2P/eta, so the required rate in units of nu is 2/(pi*Z)
        assert abs(relaxation*np.pi*Z_rot/2 - 1) < 1e-8
        ratio_exchange = ratio_from_modes(mats, zeta, p_gas)
    mode_rows.append((zeta, gamma, rare, eucken(gamma)))
    del mats


# ---------- other collision laws ----------
def deflection(beta, n):
    """Angle for repulsion V ~ r**-n; beta = impact parameter / r(V=E)."""
    low, high = np.zeros_like(beta), np.ones_like(beta)
    for _ in range(60):
        mid = (low + high)/2
        inside = 1 - mid**2 - (mid/beta)**n > 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    t, wt = np.polynomial.legendre.leggauss(60)
    theta, wt = (t + 1)*np.pi/4, wt*np.pi/4
    y = low[:, None]*np.sin(theta)
    radicand = 1 - y**2 - (y/beta[:, None])**n
    return np.pi - 2*(low[:, None]*np.cos(theta)/np.sqrt(radicand)) @ wt


b_test = np.array([0.2, 0.7, 1.4])
assert np.allclose(deflection(b_test, 2),
                   np.pi*(1 - 1/np.sqrt(1 + 1/b_test**2)), atol=1e-6)

n_soft = 12
b_grid = np.linspace(1e-3, 1.5, 1200)
chi_grid = deflection(b_grid, n_soft)
Q1 = trapezoid((1 - np.cos(chi_grid))*b_grid, b_grid)
Q2 = trapezoid((1 - np.cos(chi_grid)**2)*b_grid, b_grid)
f_int_soft = 0.3*(6 - 4/n_soft)*Q2/Q1
f_int_hard = 0.3*6*(2/3)


def sampled_factors(cos_deflection, b_max, speed_power, N=600000):
    """f_tr and f_int from the changes in sampled binary collisions."""
    U, w = rng.normal(size=(N, 3)), rng.normal(size=(N, 3))
    speed = np.sqrt((w**2).sum(axis=1))
    b = b_max*np.sqrt((np.arange(N) + rng.random(N))/N)
    cos_chi = cos_deflection(b)
    side = np.cross(w, rng.normal(size=(N, 3)))
    side /= np.sqrt((side**2).sum(axis=1))[:, None]
    sin_chi = np.sqrt(np.maximum(0, 1 - cos_chi**2))
    w_new = w*cos_chi[:, None] + side*(speed*sin_chi)[:, None]
    rate = speed**speed_power

    def pair_fluxes(rel):
        a, c = (U + rel)/np.sqrt(2), (U - rel)/np.sqrt(2)
        stress = a[:, :, None]*a[:, None, :] + c[:, :, None]*c[:, None, :]
        heat = (a*(a**2).sum(axis=1)[:, None]
                + c*(c**2).sum(axis=1)[:, None])/2
        return a, stress, heat

    a0, s0, h0 = pair_fluxes(w)
    a1, s1, h1 = pair_fluxes(w_new)
    r_s = np.mean(rate*((s1 - s0)**2).sum(axis=(1, 2)))/4/10
    r_q = np.mean(rate*((h1 - h0)**2).sum(axis=1))/4/7.5
    r_D = np.mean(rate*((a1 - a0)**2).sum(axis=1))/2/3
    return 5/3*r_s/r_q, r_s/r_D


def isotropic(b):
    return 2*b**2 - 1


def soft(b):
    return np.cos(np.interp(b, b_grid, chi_grid))


sampled = [sampled_factors(isotropic, 1.0, 0.0),
           sampled_factors(isotropic, 1.0, 1.0),
           sampled_factors(soft, 1.5, 1 - 4/n_soft)]
# 3 percent covers several standard errors of the random sampling
for (f_tr, f_int), expected in zip(sampled, (1.0, f_int_hard, f_int_soft)):
    assert abs(f_tr/2.5 - 1) < 0.03
    assert abs(f_int/expected - 1) < 0.03

# ---------- worked example: nitrogen-like gas, rough typical values --------
T, P = 300.0, const.atm
molar_mass = 28.0e-3
viscosity = 18e-6
gap, delta_T = 10e-6, 10.0
theta_vib, diameter = 3400.0, 0.37e-9
R_mass = const.R/molar_mass
c_tr, c_int = 1.5*R_mass, zeta_gas/2*R_mass
c_v = c_tr + c_int
gamma = 1 + R_mass/c_v
lam_tr, lam_int = 2.5*viscosity*c_tr, viscosity*c_int
lam = eucken(gamma)*viscosity*c_v
assert abs((lam_tr + lam_int)/lam - 1) < 1e-12
prandtl = viscosity*gamma*c_v/lam
density = P/(R_mass*T)
free_path = viscosity/P*np.sqrt(np.pi*R_mass*T/2)
tau_rot = Z_rot*np.pi*viscosity/(4*P)
exchange_length = np.sqrt(viscosity/density*tau_rot)
shift_diffusion = (f_int_soft - 1)*lam_int/lam
shift_exchange = ratio_exchange/eucken(gamma) - 1
u = theta_vib/T
vibration = u**2*np.exp(-u)/(1 - np.exp(-u))**2
packing = 2*np.pi/3*P/(const.k*T)*diameter**3
radiation = 4*const.sigma*T**3*gap/lam
assert exchange_length < 0.1*gap and free_path < 0.1*gap

print(f"mean square of translational heat function: {heat_square:.4f}")
print(f"correlation factor (divided by 3/2): {correlation_factor:.4f}")
print(f"heat-flux relaxation rate / nu: {rate_heat:.4f}")
print(f"stress relaxation rate / nu: {rate_stress:.4f}")
print(f"tagged-velocity relaxation rate / nu: {rate_tagged:.4f}")
print("lambda/(eta c_v), modes at p = 0.001 against Eucken:")
for zeta, g, numeric, formula in mode_rows:
    print(f"  zeta={zeta} gamma={g:.4f} modes={numeric:.4f} "
          f"Eucken={formula:.4f}")
print("sampled collisions, f_tr and f_int:")
for name, (f_tr, f_int) in zip(("constant rate, isotropic", "hard spheres",
                                "r^-12 repulsion"), sampled):
    print(f"  {name}: {f_tr:.3f}, {f_int:.3f}")
print(f"rho D/eta, hard spheres, leading order: {f_int_hard:.3f}")
print(f"rho D/eta, r^-12 repulsion, leading order: {f_int_soft:.3f}")
print("example, nitrogen-like gas (rough inputs):")
print(f"  temperature: {T:.0f} K, pressure: {P/1e3:.1f} kPa")
print(f"  molar mass: {molar_mass*1e3:.1f} g/mol")
print(f"  viscosity: {viscosity*1e6:.1f} uPa s")
print(f"  gap: {gap*1e6:.0f} um, temperature difference: {delta_T:.0f} K")
print(f"  rotational collision number: {Z_rot:.0f}")
print(f"  vibrational temperature: {theta_vib:.0f} K")
print(f"  molecular diameter: {diameter*1e9:.2f} nm")
print(f"  c_tr: {c_tr:.1f} J/(kg K), c_int: {c_int:.1f} J/(kg K)")
print(f"  c_v: {c_v:.1f} J/(kg K), gamma: {gamma:.4f}")
print(f"  Eucken factor: {eucken(gamma):.4f}")
print(f"  translational part of lambda: {lam_tr*1e3:.2f} mW/(m K)")
print(f"  internal part of lambda: {lam_int*1e3:.2f} mW/(m K)")
print(f"  lambda: {lam*1e3:.2f} mW/(m K)")
print(f"  lambda if all rates were equal: "
      f"{viscosity*gamma*c_v*1e3:.2f} mW/(m K)")
print(f"  Prandtl number: {prandtl:.4f}")
print(f"  heat flux: {lam*delta_T/gap/1e4:.3f} W/cm2")
print("neglected effects:")
print(f"  rho D/eta above 1 (r^-12): {100*shift_diffusion:+.2f} % of lambda")
print(f"  inelastic fraction p: {p_gas:.4f}")
print(f"  lambda/(eta c_v) with exchange: {ratio_exchange:.4f}")
print(f"  inelastic exchange: {100*shift_exchange:+.2f} % of lambda")
print(f"  plain sum of these two (not their joint effect): {100*(shift_diffusion+shift_exchange):+.2f} %")
print(f"  vibrational heat capacity / c_v: "
      f"{100*vibration*R_mass/c_v:.3f} %")
print(f"  mean free path: {free_path*1e9:.1f} nm")
print(f"  mean free path / gap: {free_path/gap:.5f}")
print(f"  rotational relaxation time: {tau_rot*1e9:.3f} ns")
print(f"  energy exchange length: {exchange_length*1e9:.0f} nm")
print(f"  density parameter (2 pi/3) n d^3: {100*packing:.3f} %")
print(f"  black-wall radiation / conduction: {100*radiation:.3f} %")
print("all tests passed")
```

Running it gives:

```
mean square of translational heat function: 2.5000
correlation factor (divided by 3/2): 1.6667
heat-flux relaxation rate / nu: 0.3333
stress relaxation rate / nu: 0.5000
tagged-velocity relaxation rate / nu: 0.5000
lambda/(eta c_v), modes at p = 0.001 against Eucken:
  zeta=2 gamma=1.4000 modes=1.8996 Eucken=1.9000
  zeta=3 gamma=1.3333 modes=1.7496 Eucken=1.7500
  zeta=5 gamma=1.2500 modes=1.5621 Eucken=1.5625
sampled collisions, f_tr and f_int:
  constant rate, isotropic: 2.496, 1.004
  hard spheres: 2.491, 1.199
  r^-12 repulsion: 2.504, 1.372
rho D/eta, hard spheres, leading order: 1.200
rho D/eta, r^-12 repulsion, leading order: 1.370
example, nitrogen-like gas (rough inputs):
  temperature: 300 K, pressure: 101.3 kPa
  molar mass: 28.0 g/mol
  viscosity: 18.0 uPa s
  gap: 10 um, temperature difference: 10 K
  rotational collision number: 5
  vibrational temperature: 3400 K
  molecular diameter: 0.37 nm
  c_tr: 445.4 J/(kg K), c_int: 296.9 J/(kg K)
  c_v: 742.4 J/(kg K), gamma: 1.4000
  Eucken factor: 1.9000
  translational part of lambda: 20.04 mW/(m K)
  internal part of lambda: 5.35 mW/(m K)
  lambda: 25.39 mW/(m K)
  lambda if all rates were equal: 18.71 mW/(m K)
  Prandtl number: 0.7368
  heat flux: 2.539 W/cm2
neglected effects:
  rho D/eta above 1 (r^-12): +7.80 % of lambda
  inelastic fraction p: 0.2971
  lambda/(eta c_v) with exchange: 1.8145
  inelastic exchange: -4.50 % of lambda
  plain sum of these two (not their joint effect): +3.29 %
  vibrational heat capacity / c_v: 0.061 %
  mean free path: 66.5 nm
  mean free path / gap: 0.00665
  rotational relaxation time: 0.698 ns
  energy exchange length: 105 nm
  density parameter (2 pi/3) n d^3: 0.260 %
  black-wall radiation / conduction: 0.241 %
all tests passed
```
